**Electron counting on GaAs(001) beta2(2x4)**

The program examines the rule S = D − 3G/4, where S is the number of electrons lacking per cell, D the number of As dimers and G the number of empty Ga dangling hybrids. It builds slabs from coordinates, finds bonds by distance and diagonalizes a hybrid-orbital Hamiltonian. It asserts that the levels below the gap give the predicted S for five surfaces: beta2 and beta balance, while the other three miss by +4, −12 and −4 electrons. For beta2 it also asserts D = 3, G = 4 and that the electrons available in the surface region equal those needed; both totals are printed as 58. A search of complete-Ga (2xN) cells up to N = 8 finds balance only at D/N = 3/4. Further assertions cover the lower bound on the model gap, the nearly full As and nearly empty Ga hybrids, and the small size of the doping and thermal corrections. The electrostatic estimate favours beta2 over beta by about 1 eV per cell with formal charges and rough screening; its convergence is asserted, its sign is not. The model energies are round values, so the printed gaps are not predictions for GaAs.

## Check in Python

```python
"""Electron counting for the GaAs(001) beta2(2x4) surface.

Result under test: shortage S = D - (3/4) G electrons per cell, where
D = number of As dimers (each As dangling hybrid holds two electrons) and
G = number of empty Ga dangling hybrids. For beta2, D = 3, G = 4, S = 0.
The independent side places atoms, finds bonds by distance, diagonalizes a
hybrid-orbital slab Hamiltonian and compares levels with valence electrons.
e_as, e_ga: hybrid energies; v2: bond coupling; v1: same-atom coupling.
The lower slab face carries pseudo-hydrogens with 5/4 electron each.
Lengths are in nm and energies in eV. Model energies are round values.
"""
import numpy as np
from scipy import constants as const

lattice = 0.565          # rough GaAs cubic lattice constant
dimer_length = 0.25      # rough As-As dimer length
bond_cutoff = 0.30
site = lattice / np.sqrt(2)
e_as, e_ga, v2 = -11.5, -7.2, 4.0
v1_main = 0.8


class Slab:
    """Six-layer slab, two sites along the dimer and `rows` across it."""

    def __init__(self, rows, top_rows, missing_ga_rows=()):
        offsets = [(0, 0), (0, .5), (.5, .5), (.5, 0), (0, 0), (0, .5)]
        shift = (site - dimer_length) / 2
        positions, species, layers = [], [], []
        for layer, (du, dv) in enumerate(offsets):
            for row in range(rows):
                if layer == 0 and row not in top_rows:
                    continue
                if layer == 1 and row in missing_ga_rows:
                    continue
                for col in range(2):
                    u = (col + du) * site
                    paired = layer == 0 or (
                        layer == 2 and row in missing_ga_rows)
                    if paired:
                        u += shift if col == 0 else -shift
                    positions.append((u, (row + dv) * site,
                                      -layer * lattice / 4))
                    species.append("As" if layer % 2 == 0 else "Ga")
                    layers.append(layer)
        self.pos = np.array(positions)
        self.species = np.array(species)
        self.layers = np.array(layers)
        self.period = np.array([2 * site, rows * site])
        self.bonds = []
        for n1 in (-1, 0, 1):
            for n2 in (-1, 0, 1):
                move = np.array([n1 * self.period[0],
                                 n2 * self.period[1], 0.0])
                delta = self.pos[None, :, :] + move - self.pos[:, None, :]
                close = np.linalg.norm(delta, axis=2) < bond_cutoff
                for i, j in zip(*np.where(np.triu(close, 1))):
                    self.bonds.append((int(i), int(j), n1, n2))
        used = np.zeros(len(self.pos), dtype=int)
        for i, j, _, _ in self.bonds:
            used[i] += 1
            used[j] += 1
        self.bottom = np.where(self.layers == 5)[0]
        self.n_hydrogen = 2 * len(self.bottom)
        used[self.bottom] += 2
        assert used.max() <= 4
        self.free = 4 - used
        self.n_as = int(np.sum(self.species == "As"))
        self.n_ga = int(np.sum(self.species == "Ga"))
        self.electrons = (5 * self.n_as + 3 * self.n_ga
                          + 1.25 * self.n_hydrogen)
        self.dimers = sum(self.species[i] == self.species[j] == "As"
                          for i, j, _, _ in self.bonds)
        self.as_free = int(self.free[self.species == "As"].sum())
        self.ga_free = int(self.free[self.species == "Ga"].sum())

    def count_shortage(self):
        pairs = len(self.bonds) + self.n_hydrogen + self.as_free
        return 2 * pairs - self.electrons

    def hamiltonian(self, k1, k2, v1):
        n = len(self.pos)
        h = np.zeros((4 * n + self.n_hydrogen,) * 2, dtype=complex)
        for atom in range(n):
            block = slice(4 * atom, 4 * atom + 4)
            energy = e_as if self.species[atom] == "As" else e_ga
            h[block, block] = (energy + v1) * np.eye(4) - v1
        slot = np.zeros(n, dtype=int)
        for i, j, n1, n2 in self.bonds:
            p, q = 4 * i + slot[i], 4 * j + slot[j]
            slot[i] += 1
            slot[j] += 1
            phase = np.exp(2j * np.pi * (k1 * n1 + k2 * n2))
            h[p, q] = -v2 * phase
            h[q, p] = -v2 * np.conj(phase)
        q = 4 * n
        for atom in self.bottom:
            for _ in range(2):
                p = 4 * atom + slot[atom]
                slot[atom] += 1
                h[q, q] = e_as
                h[p, q] = h[q, p] = -v2
                q += 1
        return h


k_mesh = [(a, b) for a in (0, .25, .5) for b in (0, .25, .5)]


def gap_bound(v1):
    return min(e_ga - e_as, v2) - 4 * v1


def neutral_gap(slab, v1):
    filled = int(round(slab.electrons / 2))
    levels = np.array([np.linalg.eigvalsh(slab.hamiltonian(a, b, v1))
                       for a, b in k_mesh])
    return levels[:, filled].min() - levels[:, filled - 1].max()


structures = {
    "beta2": Slab(4, (0, 1), (2,)),
    "beta": Slab(4, (0, 1, 2)),
    "full As dimer layer": Slab(4, (0, 1, 2, 3)),
    "bare Ga layer": Slab(4, ()),
    "two dimers, complete Ga": Slab(4, (0, 1)),
}
beta2, beta = structures["beta2"], structures["beta"]

print("INPUTS (rough GaAs data and round model energies)")
print(f"lattice constant = {lattice:.3f} nm")
print(f"As dimer length = {dimer_length:.2f} nm")
print(f"As and Ga hybrid energies = {e_as:.1f}, {e_ga:.1f} eV")
print(f"bond coupling = {v2:.1f} eV; same-atom = {v1_main:.1f} eV")

# Level counting at an energy inside the guaranteed gap.
upper_filled = e_as + v1_main
lower_empty = min(e_ga, e_as + v2) - 3 * v1_main
assert lower_empty > upper_filled
reference = (lower_empty + upper_filled) / 2
print("SHORTAGE PER CELL (positive: electrons lacking)")
for name, slab in structures.items():
    predicted = slab.dimers - 0.75 * slab.ga_free
    for a, b in k_mesh:
        levels = np.linalg.eigvalsh(slab.hamiltonian(a, b, v1_main))
        spectral = 2 * np.sum(levels < reference) - slab.electrons
        assert abs(spectral - predicted) < 1e-9, name
    print(f"{name}: D={slab.dimers}, G={slab.ga_free}, "
          f"S={spectral:+.0f} electrons")

# Geometry and budget of the beta2 surface region.
top_as = int(np.sum(beta2.layers == 0))
second_ga = int(np.sum(beta2.layers == 1))
third_as = int(np.sum(beta2.layers == 2))
region_bonds = {"top As-Ga": 0, "Ga-third As": 0, "dimer": 0}
third_dimers = 0
for i, j, _, _ in beta2.bonds:
    pair = tuple(sorted((int(beta2.layers[i]), int(beta2.layers[j]))))
    if pair == (0, 1):
        region_bonds["top As-Ga"] += 1
    elif pair == (1, 2):
        region_bonds["Ga-third As"] += 1
    elif pair in ((0, 0), (2, 2)):
        region_bonds["dimer"] += 1
        third_dimers += pair == (2, 2)
available = 5 * top_as + 3 * second_ga + 2.5 * third_as
needed = 2 * (sum(region_bonds.values()) + beta2.as_free)
assert (beta2.dimers, third_dimers, beta2.ga_free) == (3, 1, 4)
assert available == needed
print("BETA2 SURFACE REGION, PER CELL")
print(f"top As, second Ga, third As atoms = "
      f"{top_as}, {second_ga}, {third_as}")
for name, number in region_bonds.items():
    print(f"{name} bonds = {number}")
print(f"third-layer dimers = {third_dimers}")
print(f"As lone pairs = {beta2.as_free}")
print(f"available = {available:.0f} electrons; needed = {needed} electrons")
print(f"released by Ga hybrids = {0.75 * beta2.ga_free:.0f} electrons")

# Search complete-Ga (2xN) cells for neutral dimer arrangements.
balanced = []
for rows in range(1, 9):
    for dimers in range(1, rows + 1):
        trial = Slab(rows, tuple(range(dimers)))
        assert trial.ga_free == 4 * (rows - dimers)
        if abs(trial.count_shortage()) < 1e-9:
            balanced.append((rows, dimers))
assert balanced and all(4 * d == 3 * n for n, d in balanced)
assert min(balanced)[0] == 4
print("balanced complete-Ga cells up to N=8, (N, D) =", balanced)

# Coupling scan and the lower bound on the neutral-filling gap.
print("MODEL GAP AT NEUTRAL FILLING (negative: bands overlap)")
for v1 in (0.0, 0.4, 0.8, 1.5, 2.0):
    gap = neutral_gap(beta2, v1)
    assert gap >= gap_bound(v1) - 1e-8
    print(f"same-atom coupling {v1:.1f} eV: gap {gap:.2f} eV, "
          f"bound {gap_bound(v1):.2f} eV")

# Occupation of dangling hybrids in the neutral ground state.
occupation = {"As": [], "Ga": []}
filled_levels = int(round(beta2.electrons / 2))
for a, b in k_mesh:
    _, vectors = np.linalg.eigh(beta2.hamiltonian(a, b, v1_main))
    density = 2 * np.sum(abs(vectors[:, :filled_levels]) ** 2, axis=1)
    for atom in np.where(beta2.free > 0)[0]:
        for hybrid in range(4 - beta2.free[atom], 4):
            occupation[beta2.species[atom]].append(
                density[4 * atom + hybrid])
mean_as, mean_ga = np.mean(occupation["As"]), np.mean(occupation["Ga"])
assert min(occupation["As"]) > 1.7 and max(occupation["Ga"]) < 0.3
print(f"mean As dangling occupation = {mean_as:.3f} electrons")
print(f"mean Ga dangling occupation = {mean_ga:.3f} electrons")

# Cell scale, doping and thermal excitation.
area = np.prod(beta2.period)
sheet = beta2.dimers / area * 1e14
permittivity, barrier, doping = 13.0, 0.7, 1e18
depletion = np.sqrt(2 * permittivity * const.epsilon_0 * barrier
                    / (const.e * doping * 1e6))
dopant_cell = doping * 1e6 * depletion * area * 1e-18
temperature, thermal_gap = 850.0, 1.1
thermal = const.k * temperature / const.e
excited = (np.sqrt(2 * beta2.ga_free * 2 * beta2.as_free)
           * np.exp(-thermal_gap / (2 * thermal)))
assert dopant_cell < 0.1 * beta2.dimers
assert excited < 0.1 * beta2.dimers
print("SCALE AND NEGLECTED EFFECTS (rough inputs)")
print(f"cell area = {area:.3f} nm2")
print(f"three electrons per cell = {sheet:.2e} cm^-2")
print(f"doping = {doping:.0e} cm^-3; barrier = {barrier:.1f} eV")
print(f"relative permittivity = {permittivity:.0f}")
print(f"depletion width = {depletion * 1e9:.1f} nm")
print(f"depletion charge = {dopant_cell:.3f} electrons per cell")
print(f"temperature = {temperature:.0f} K; gap = {thermal_gap:.1f} eV")
print(f"thermally excited, narrow levels = {excited:.4f} per cell")


def point_charge_energy(slab, radius):
    """Unscreened energy per cell, summed over whole neutral cells."""
    chosen = np.where(slab.free == 1)[0]
    charge = np.where(slab.species[chosen] == "As", -0.5, 0.75)
    assert abs(charge.sum()) < 1e-12
    limits = np.ceil(radius / slab.period).astype(int)
    n1, n2 = np.meshgrid(np.arange(-limits[0], limits[0] + 1),
                         np.arange(-limits[1], limits[1] + 1))
    x, y = n1.ravel() * slab.period[0], n2.ravel() * slab.period[1]
    inside = x * x + y * y <= radius * radius
    x, y = x[inside], y[inside]
    total = 0.0
    for i, atom in enumerate(chosen):
        for j, other in enumerate(chosen):
            dx, dy, dz = slab.pos[other] - slab.pos[atom]
            distance = np.sqrt((x + dx) ** 2 + (y + dy) ** 2 + dz ** 2)
            distance = distance[distance > 1e-9]
            total += charge[i] * charge[j] * np.sum(1 / distance)
    coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
    return 0.5 * coulomb * total


def extrapolated_energy(slab, radius):
    # The omitted dipole interactions fall as 1/radius.
    return (2 * point_charge_energy(slab, 2 * radius)
            - point_charge_energy(slab, radius))


differences = [extrapolated_energy(beta2, r) - extrapolated_energy(beta, r)
               for r in (30.0, 60.0)]
# Discrete disc edges leave a small error after extrapolation.
assert abs(differences[1] - differences[0]) < 0.03
screened = differences[1] * 2 / (1 + permittivity)
print(f"beta2 minus beta, formal charges, screened = "
      f"{screened:+.2f} eV per cell")

print("all tests passed")
```

Running it gives:

```
INPUTS (rough GaAs data and round model energies)
lattice constant = 0.565 nm
As dimer length = 0.25 nm
As and Ga hybrid energies = -11.5, -7.2 eV
bond coupling = 4.0 eV; same-atom = 0.8 eV
SHORTAGE PER CELL (positive: electrons lacking)
beta2: D=3, G=4, S=+0 electrons
beta: D=3, G=4, S=+0 electrons
full As dimer layer: D=4, G=0, S=+4 electrons
bare Ga layer: D=0, G=16, S=-12 electrons
two dimers, complete Ga: D=2, G=8, S=-4 electrons
BETA2 SURFACE REGION, PER CELL
top As, second Ga, third As atoms = 4, 6, 8
top As-Ga bonds = 8
Ga-third As bonds = 12
dimer bonds = 3
third-layer dimers = 1
As lone pairs = 6
available = 58 electrons; needed = 58 electrons
released by Ga hybrids = 3 electrons
balanced complete-Ga cells up to N=8, (N, D) = [(4, 3), (8, 6)]
MODEL GAP AT NEUTRAL FILLING (negative: bands overlap)
same-atom coupling 0.0 eV: gap 4.00 eV, bound 4.00 eV
same-atom coupling 0.4 eV: gap 3.92 eV, bound 2.40 eV
same-atom coupling 0.8 eV: gap 3.31 eV, bound 0.80 eV
same-atom coupling 1.5 eV: gap 1.61 eV, bound -2.00 eV
same-atom coupling 2.0 eV: gap 0.62 eV, bound -4.00 eV
mean As dangling occupation = 1.953 electrons
mean Ga dangling occupation = 0.030 electrons
SCALE AND NEGLECTED EFFECTS (rough inputs)
cell area = 1.277 nm2
three electrons per cell = 2.35e+14 cm^-2
doping = 1e+18 cm^-3; barrier = 0.7 eV
relative permittivity = 13
depletion width = 31.7 nm
depletion charge = 0.040 electrons per cell
temperature = 850 K; gap = 1.1 eV
thermally excited, narrow levels = 0.0054 per cell
beta2 minus beta, formal charges, screened = -1.05 eV per cell
all tests passed
```
